**Valley splitting of a hard-wall chain with two conduction valleys**

For $N$ layers and $M=N+2$, the program tests $E_{\rm even}-E_{\rm odd}=(16\pi^2u\sin k_0/M^3)[\sin(k_0M-\pi^2\cot k_0/(2M))+O(M^{-2})]$, where $u$ and $v$ are the second- and first-neighbour hoppings and $\cos k_0=-v/(4u)$. It asserts that the exact quantisation conditions reproduce the lowest even and odd levels from matrix diagonalisation for four valley positions and six thicknesses. It also asserts the size of the leading formula's remainder and the $M^{-2}$ scaling of the corrected formula's remainder over complete 40-layer phase cycles, the degeneracy of a closed ring, and the exponents near −3 for two valleys and −2 for one. With the valley at exactly 0.85 of the zone boundary, a rounded silicon value, the splitting is 1.495 meV at 37 layers and 0.042 meV at 38 layers, where the leading formula has a node. These two values are sensitive to that input: with the mass held fixed, a valley at 0.84 gives 1.41 and 0.87 meV, and one at 0.83 reverses the order, with 0.80 and 1.37 meV. Further assertions cover the hard-wall limit of a finite barrier, the survival of the inverse-cube scaling with a 3.1 eV barrier, and the averaging of valley coupling across a one-layer step. The output also gives the effects of a perpendicular field, which are computed but not asserted, and estimates for temperature, sheet density, transverse valleys and oxide tunnelling.

## Numerical check

```python
"""
Valley splitting of an open chain with first- and second-neighbour hopping.

Result under test, for N layers and M = N + 2:
  E_even - E_odd = 16 pi^2 u sin(k0) / M^3
                   * [ sin(k0 M - pi^2 cot(k0) / (2 M)) + O(1/M^2) ]
u, v : second- and first-neighbour hopping (eV), u > 0, |v| < 4u
k0   : phase per layer at the valley minimum, cos(k0) = -v/(4u)
d    : layer spacing (nm);  energies are measured from the bulk minimum.
Hard walls: every bond leaving the N-layer chain is cut.
The example uses rough typical values for a silicon film clad by SiO2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, toeplitz
from scipy.optimize import brentq

pi = np.pi
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
kB = const.k / const.e                                      # eV/K

# Rough typical inputs
d = 0.136
mass_l, mass_t = 0.92, 0.19
valley_fraction = 0.85
k0 = valley_fraction * pi / 2      # zone boundary is pi/2 per layer
u = hbar2_over_me / (8 * mass_l * d**2 * np.sin(k0)**2)
v = -4 * u * np.cos(k0)


def chain(n, cos_valley=np.cos(k0)):
    """Open chain; cos_valley = -v/(4u) may exceed 1 (single valley)."""
    row = np.zeros(n)
    row[0] = 2 * u + 4 * u * cos_valley**2
    row[1] = -4 * u * cos_valley
    row[2] = u
    return toeplitz(row)


def lowest(matrix, count=2):
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, count - 1])


def gap(matrix):
    levels = lowest(matrix)
    return levels[1] - levels[0]


def parity_levels(n, cos_valley=np.cos(k0)):
    """Lowest even and lowest odd level, from separate parity blocks."""
    h = chain(n, cos_valley)
    half = n // 2
    identity = np.eye(n)
    left = identity[:, :half]
    right = identity[:, ::-1][:, :half]
    even = (left + right) / np.sqrt(2)
    odd = (left - right) / np.sqrt(2)
    if n % 2:
        even = np.column_stack([even, identity[:, half]])
    return (lowest(even.T @ h @ even, 1)[0],
            lowest(odd.T @ h @ odd, 1)[0])


def signed_splitting(n):
    e_even, e_odd = parity_levels(n)
    return e_even - e_odd


def envelope(m):
    return 16 * pi**2 * u * np.sin(k0) / m**3


def phase_corrected(m):
    return envelope(m) * np.sin(k0 * m - pi**2 / np.tan(k0) / (2 * m))


# --- Bulk band: Bloch sum, valley position, curvature, and a closed ring
def bloch(k):
    onsite = chain(5)[0, 0]
    return onsite + 2 * v * np.cos(k) + 2 * u * np.cos(2 * k)


k_grid = np.linspace(0, pi, 20001)
assert abs(k_grid[np.argmin(bloch(k_grid))] - k0) < 2e-4
step = 1e-3
curvature = (bloch(k0 + step) - 2 * bloch(k0) + bloch(k0 - step)) / step**2
assert abs(curvature * mass_l * d**2 / hbar2_over_me - 1) < 1e-4
ring_size = 80                     # k0 is an allowed wave number here
ring = chain(ring_size)
for site in range(ring_size):
    for hop, value in ((1, v), (2, u)):
        other = (site + hop) % ring_size
        ring[site, other] = ring[other, site] = value
ring_levels = lowest(ring, 3)
assert np.max(np.abs(ring_levels[:2])) < 1e-12
assert ring_levels[2] > 1e-4


# --- Exact quantisation condition against diagonalisation
def quantised_level(n, valley, sign):
    m = n + 2

    def big_k(q):
        return np.arccos(np.cos(valley) / np.cos(q))

    def condition(q):
        return (np.sin(q * m) * np.sin(big_k(q))
                + sign * np.sin(big_k(q) * m) * np.sin(q))

    q = brentq(condition, 0.5 * pi / m, 1.5 * pi / m, xtol=1e-15)
    return q, 4 * u * np.sin(big_k(q))**2 * np.sin(q)**2


worst_exact = 0.0
for valley in (0.3 * pi, k0, 0.5 * pi, 0.7 * pi):
    for n in (12, 17, 37, 38, 90, 151):
        numeric = parity_levels(n, np.cos(valley))
        both = np.sort(numeric)
        assert np.allclose(both, lowest(chain(n, np.cos(valley))), atol=1e-11)
        for sign, level in zip((1, -1), numeric):
            error = abs(quantised_level(n, valley, sign)[1] - level)
            worst_exact = max(worst_exact, error)
assert worst_exact < 1e-10

# --- Asymptotic law: remainders over complete 40-layer phase cycles
leading_remainder, corrected_remainder = [], []
for start in (60, 240):
    lead, corr = [], []
    for m in range(start, start + 40):
        s = signed_splitting(m - 2)
        lead.append(m * abs(s / envelope(m) - np.sin(k0 * m)))
        corr.append(m**2 * abs(s - phase_corrected(m)) / envelope(m))
    leading_remainder.append(max(lead))
    corrected_remainder.append(max(corr))
predicted_remainder = pi**2 / np.tan(k0) / 2
assert abs(leading_remainder[1] / predicted_remainder - 1) < 0.10
# finite-size terms of relative order 1/M remain in this comparison
assert abs(corrected_remainder[1] / corrected_remainder[0] - 1) < 0.25

# --- Exponents: same phase for two valleys, and the single-valley contrast
exponent_two = (np.log(gap(chain(317)) / gap(chain(157)))
                / np.log(319 / 159))
exponent_one = (np.log(gap(chain(317, 1.5)) / gap(chain(157, 1.5)))
                / np.log(319 / 159))
assert abs(exponent_two + 3) < 0.01
assert abs(exponent_one + 2) < 0.03


# --- Finite barrier with unchanged hoppings
def soft_gap(n, barrier, cladding=30):
    h = chain(n + 2 * cladding)
    offset = np.full(n + 2 * cladding, barrier)
    offset[cladding:cladding + n] = 0.0
    return gap(h + np.diag(offset))


barrier = 3.1
n_main, n_node = 37, 38
assert abs(soft_gap(n_main, 1e5) / gap(chain(n_main)) - 1) < 1e-3
soft_scaled = []
for start in (100, 300):
    values = [m**3 * soft_gap(m - 2, barrier) for m in range(start, start + 40)]
    soft_scaled.append(np.sqrt(np.mean(np.square(values))))
soft_ratio = soft_scaled[1] / soft_scaled[0]
assert abs(soft_ratio - 1) < 0.10   # end shifts of the effective thickness


# --- Perpendicular field, in MV/cm (1 MV/cm = 0.1 V/nm)
def field_gap(n, field):
    position = (np.arange(n) - (n - 1) / 2) * d
    return gap(chain(n) + np.diag(0.1 * field * position))


# --- One-layer interface step: two laterally coupled columns
lateral = 0.008


def stepped_gap(n):
    h = np.zeros((2 * n + 1, 2 * n + 1))
    h[:n, :n] = chain(n)
    h[n:, n:] = chain(n + 1)
    for site in range(n):
        h[site, n + site] = h[n + site, site] = -lateral
    return gap(h)


def averaged_coupling_gap(n):
    total = sum(signed_splitting(j) * np.exp(-1j * k0 * (j + 2))
                for j in (n, n + 1))
    return abs(total) / 2


for n in (36, 37):
    # unequal column weights enter at a few per cent of the envelope
    assert abs(stepped_gap(n) - averaged_coupling_gap(n)) < 0.1 * envelope(n + 2)

# --- Worked numbers
m_main = n_main + 2
split_main, split_node = gap(chain(n_main)), gap(chain(n_node))
assert abs(split_main - abs(phase_corrected(m_main))) < 0.02 * envelope(m_main)
e1 = pi**2 * hbar2_over_me / (2 * mass_l * (m_main * d)**2)
e1_t = e1 * mass_l / mass_t
levels = lowest(chain(n_main), 4)
density = (mass_t * const.m_e / (pi * const.hbar**2)
           * split_main * const.e * 1e-4)
oxide_mass, oxide_nm = 0.4, 3.0
kappa = np.sqrt(2 * oxide_mass * barrier / hbar2_over_me)

print(f"Input layer spacing d = {d:.3f} nm")
print(f"Input masses: longitudinal {mass_l:.2f}, transverse {mass_t:.2f} m_e")
print(f"Input valley position = {valley_fraction:.2f} of zone boundary")
print(f"k0 = {k0/pi:.3f} pi = {k0:.4f} rad per layer")
print(f"sin k0 = {np.sin(k0):.4f}, cos k0 = {np.cos(k0):.4f}")
print(f"Hopping u = {u:.4f} eV, v = {v:.4f} eV")
print(f"Ring of {ring_size}: lowest pair split by "
      f"{abs(ring_levels[1]-ring_levels[0]):.1e} eV")
print(f"Exact condition, worst level error = {worst_exact:.1e} eV")
print(f"M x leading remainder, M from 240 = {leading_remainder[1]:.3f}")
print(f"  predicted pi^2 cot(k0)/2 = {predicted_remainder:.3f}")
print(f"M^2 x corrected remainder, M from 60 = {corrected_remainder[0]:.2f}")
print(f"M^2 x corrected remainder, M from 240 = {corrected_remainder[1]:.2f}")
print(f"Exponent at fixed phase, two valleys = {exponent_two:.4f}")
print(f"Exponent of lowest gap, one valley = {exponent_one:.4f}")
print("N, thickness nm, E_even-E_odd: diagonal., leading, corrected (meV)")
for n in (34, 35, 36, 37, 38, 39, 40, 41, 77):
    m = n + 2
    lead = envelope(m) * np.sin(k0 * m)
    print(f"{n:3d} {n*d:7.3f} {1e3*signed_splitting(n):9.4f} "
          f"{1e3*lead + 0.0:9.4f} {1e3*phase_corrected(m):9.4f}")
print(f"Main film N = {n_main}, M = {m_main}, M d = {m_main*d:.3f} nm")
for name, sign in (("even", 1), ("odd", -1)):
    q, energy = quantised_level(n_main, k0, sign)
    print(f"  {name}: q M/pi = {q*m_main/pi:.5f}, E = {1e3*energy:.4f} meV")
print(f"Confinement estimate E1 = {1e3*e1:.3f} meV")
print(f"Envelope at M = {m_main}: {1e3*envelope(m_main):.4f} meV")
print(f"Valley splitting N = {n_main}: {1e3*split_main:.4f} meV "
      f"= {split_main/kB:.2f} K")
print(f"Valley splitting N = {n_node}: {1e3*split_node:.4f} meV "
      f"= {split_node/kB:.2f} K")
print(f"Next doublet above ground level: {1e3*(levels[2]-levels[0]):.2f} meV")
print(f"Barrier {barrier:.1f} eV: splitting N = {n_main}, {n_node}: "
      f"{1e3*soft_gap(n_main, barrier):.4f}, "
      f"{1e3*soft_gap(n_node, barrier):.4f} meV")
print(f"Finite barrier: rms M^3 splitting, thick/thin = {soft_ratio:.4f}")
for field in (0.01, 0.1):
    print(f"Field {field:.2f} MV/cm: splitting N = {n_main}, {n_node}: "
          f"{1e3*field_gap(n_main, field):.4f}, "
          f"{1e3*field_gap(n_node, field):.4f} meV")
breakdown = 0.3
print(f"Largest field / rough bulk Si avalanche field, not a thin-film limit ({breakdown} MV/cm) = "
      f"{0.1/breakdown:.2f}")
print(f"Lateral coupling for stepped film = {1e3*lateral:.1f} meV")
for n in (36, 37):
    print(f"Step {n}/{n+1}: diagonalised {1e3*stepped_gap(n):.4f}, "
          f"averaged {1e3*averaged_coupling_gap(n):.4f} meV")
print(f"Transverse valleys lie higher by about {1e3*(e1_t-e1):.1f} meV")
for temperature in (1.5, 4.2, 300.0):
    upper = 1 / (1 + np.exp(split_main / (kB * temperature)))
    print(f"T = {temperature:.1f} K: kT = {1e3*kB*temperature:.3f} meV, "
          f"upper share {upper:.2e}")
print(f"Sheet density at onset of upper valley = {density:.2e} cm^-2")
print(f"Oxide {oxide_nm:.1f} nm, mass {oxide_mass:.1f} m_e: "
      f"exp(-2 kappa t) = {np.exp(-2*kappa*oxide_nm):.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Input layer spacing d = 0.136 nm
Input masses: longitudinal 0.92, transverse 0.19 m_e
Input valley position = 0.85 of zone boundary
k0 = 0.425 pi = 1.3352 rad per layer
sin k0 = 0.9724, cos k0 = 0.2334
Hopping u = 0.5920 eV, v = -0.5528 eV
Ring of 80: lowest pair split by 7.0e-16 eV
Exact condition, worst level error = 8.2e-16 eV
M x leading remainder, M from 240 = 1.185
  predicted pi^2 cot(k0)/2 = 1.185
M^2 x corrected remainder, M from 60 = 5.47
M^2 x corrected remainder, M from 240 = 5.39
Exponent at fixed phase, two valleys = -3.0010
Exponent of lowest gap, one valley = -2.0167
N, thickness nm, E_even-E_odd: diagonal., leading, corrected (meV)
 34   4.624   -1.5295   -1.5763   -1.5378
 35   4.760   -1.3946   -1.3647   -1.4013
 36   4.896    0.7014    0.7521    0.7057
 37   5.032    1.4951    1.4901    1.5003
 38   5.168    0.0419   -0.0000    0.0421
 39   5.304   -1.2688   -1.2825   -1.2731
 40   5.440   -0.5850   -0.5570   -0.5877
 41   5.576    0.8453    0.8694    0.8486
 77  10.472   -0.1798   -0.1793   -0.1799
Main film N = 37, M = 39, M d = 5.304 nm
  even: q M/pi = 1.02652, E = 15.2685 meV
  odd: q M/pi = 0.97484, E = 13.7735 meV
Confinement estimate E1 = 14.529 meV
Envelope at M = 39: 1.5325 meV
Valley splitting N = 37: 1.4951 meV = 17.35 K
Valley splitting N = 38: 0.0419 meV = 0.49 K
Next doublet above ground level: 40.88 meV
Barrier 3.1 eV: splitting N = 37, 38: 1.3811, 0.1126 meV
Finite barrier: rms M^3 splitting, thick/thin = 1.0107
Field 0.01 MV/cm: splitting N = 37, 38: 1.4997, 0.1461 meV
Field 0.10 MV/cm: splitting N = 37, 38: 1.9258, 1.4002 meV
Largest field / rough bulk Si avalanche field, not a thin-film limit (0.3 MV/cm) = 0.33
Lateral coupling for stepped film = 8.0 meV
Step 36/37: diagonalised 0.8995, averaged 0.8968 meV
Step 37/38: diagonalised 0.7494, averaged 0.7527 meV
Transverse valleys lie higher by about 55.8 meV
T = 1.5 K: kT = 0.129 meV, upper share 9.48e-06
T = 4.2 K: kT = 0.362 meV, upper share 1.58e-02
T = 300.0 K: kT = 25.852 meV, upper share 4.86e-01
Sheet density at onset of upper valley = 1.19e+11 cm^-2
Oxide 3.0 nm, mass 0.4 m_e: exp(-2 kappa t) = 1.4e-15
ALL CHECKS PASSED
```
